# Counting hard-wall modes in a 10 nm square contact: verification in Python

```python
# Result under test: a hard-wall square channel of side a has, at Fermi wavevector k,
#   N = number of pairs m,n >= 1 with m^2 + n^2 <= R^2,  R = k a / pi,
# and its smooth part is k^2 A/(4 pi) - k P/(4 pi) + 1/4  (A = a^2, P = 4a).
# Modes are counted without spin; conductance is (2e^2/h) N.
# Lengths in nm, energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

side = 10.0
k_fermi = 1.44
mass = 0.26            # rough single-valley mass, units of electron mass
mass_long, mass_trans = 0.92, 0.19   # rough silicon valley masses
wall_height = 3.0      # rough oxide-like side wall
schottky = 0.6         # rough Schottky barrier
permittivity = 11.7    # rough relative permittivity of silicon
temperature = 300.0
kT = const.k * temperature / const.e
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
G0 = 2 * const.e**2 / const.h

index = np.arange(1, 101)
M, N_IDX = np.meshgrid(index, index, indexing="ij")
sorted_sums = np.sort((M**2 + N_IDX**2).ravel())


def count(radius):
    return np.searchsorted(sorted_sums, np.asarray(radius)**2, side="right")


def smooth(p, q):
    """Smooth count for m^2/p^2 + n^2/q^2 <= 1."""
    return np.pi * p * q / 4 - (p + q) / 2 + 0.25


def resistivity(modes):
    """Contact resistivity in ohm cm^2 for the 10 nm contact."""
    return (side * 1e-7)**2 / (G0 * modes)


# --- Direct count against diagonalization of the discretized square
R = k_fermi * side / np.pi
rows = [int(np.floor(np.sqrt(R**2 - m**2))) for m in range(1, int(R) + 1)]
modes = sum(rows)
points = 40
h = side / (points + 1)
lap = (2 * np.eye(points) - np.eye(points, k=1) - np.eye(points, k=-1)) / h**2
square = np.kron(lap, np.eye(points)) + np.kron(np.eye(points), lap)
grid_levels = np.linalg.eigvalsh(square)
grid_count = int(np.sum(grid_levels <= k_fermi**2))
assert grid_count == modes == int(count(R))
exact_levels = sorted_sums[:modes] * (np.pi / side)**2
assert np.allclose(grid_levels[:modes], exact_levels, rtol=0.01)  # mesh error

# --- Weyl terms; Sharvin term against the flux of half the Fermi sphere
area_term = k_fermi**2 * side**2 / (4 * np.pi)
perimeter_term = -k_fermi * 4 * side / (4 * np.pi)
corner_term = 0.25
weyl = area_term + perimeter_term + corner_term
angular = quad(lambda th: 2 * np.pi * np.cos(th) * np.sin(th), 0, np.pi / 2)[0]
flux_per_hbar = 2 / (2 * np.pi)**3 * k_fermi**2 * angular
assert abs(side**2 * np.pi * flux_per_hbar - area_term) < 1e-9
assert abs(weyl - smooth(R, R)) < 1e-12

# --- Exact lattice identity and split of the residual
full = np.arange(-10, 11)
disc_points = int(np.sum(full[:, None]**2 + full[None, :]**2 <= R**2))
assert disc_points == 1 + 4 * int(R) + 4 * modes
disc_part = (disc_points - np.pi * R**2) / 4
axis_part = R - 0.5 - np.floor(R)
residual = modes - weyl
assert abs(residual - disc_part - axis_part) < 1e-12

# --- Smooth law: mean over a wide range of R, and exponentially weighted sum
radii = 20 + 40 * (np.arange(40000) + 0.5) / 40000
mean_residual = np.mean(count(radii) - smooth(radii, radii))
mean_area_only = np.mean(count(radii) - np.pi * radii**2 / 4)
assert abs(mean_residual) < 0.05
assert mean_area_only < -30


def check_weighted_sum(p, q):
    direct = np.sum(np.exp(-(M / p)**2 - (N_IDX / q)**2))
    from_smooth = quad(lambda s: 2 * s * np.exp(-s * s) * smooth(p * s, q * s),
                       0, 10, epsabs=1e-11, epsrel=1e-11)[0]
    assert abs(direct - from_smooth) < 1e-8


check_weighted_sum(R, R)

# --- Neighbouring thresholds
below = int(sorted_sums[modes - 1])
above = int(sorted_sums[modes])
k_low, k_high = np.pi / side * np.sqrt([below, above])
side_low, side_high = np.pi / k_fermi * np.sqrt([below, above])
assert count(0.9999 * k_low * side / np.pi) < modes
assert count(1.0001 * k_high * side / np.pi) > modes

# --- Temperature: chemical potential at fixed bulk density, then smeared count
# The wide region outside the channel sets the Fermi level; the channel holds less.
density = k_fermi**3 / (3 * np.pi**2) * 1e21      # cm^-3
e_fermi = kin * k_fermi**2 / mass


def chemical_potential(ef):
    def excess(mu):
        val = quad(lambda s: 2 * s * s * expit((mu - s * s) / kT),
                   0, np.sqrt(ef + 40 * kT), limit=200)[0]
        return val - 2 / 3 * ef**1.5
    return brentq(excess, ef - 10 * kT, ef + 2 * kT)


mu = chemical_potential(e_fermi)
unit = kin * (np.pi / side)**2
thresholds = unit / mass * (M**2 + N_IDX**2)
warm_modes = np.sum(expit((mu - thresholds) / kT))
energy = (np.arange(200000) + 0.5) * 1e-5
occ = expit((mu - energy) / kT)
stairs = count(np.sqrt(energy * mass / unit))
window_sum = np.sum(stairs * occ * (1 - occ) / kT) * 1e-5
assert abs(window_sum - warm_modes) < 2e-3        # energy-grid error at steps

# --- Six silicon valleys at the same bulk density
mass_dos = (mass_long * mass_trans**2)**(1 / 3)
k_valley = k_fermi / 6**(1 / 3)
ef_six = kin * k_valley**2 / mass_dos
rad_t = np.sqrt(ef_six * mass_trans / unit)
rad_l = np.sqrt(ef_six * mass_long / unit)
check_weighted_sum(rad_l, rad_t)
thr_round = unit * (M**2 + N_IDX**2) / mass_trans
thr_long = unit * (M**2 / mass_long + N_IDX**2 / mass_trans)
n_round = int(np.sum(thr_round <= ef_six))
n_long = int(np.sum(thr_long <= ef_six))
six_modes = 2 * n_round + 4 * n_long
six_area = np.pi / 4 * (2 * rad_t**2 + 4 * rad_l * rad_t)
six_weyl = 2 * smooth(rad_t, rad_t) + 4 * smooth(rad_l, rad_t)
mu_six = chemical_potential(ef_six)
six_warm = (2 * np.sum(expit((mu_six - thr_round) / kT))
            + 4 * np.sum(expit((mu_six - thr_long) / kT)))

# --- Finite side walls (separable, equal mass), checked on a grid
k_wall = np.sqrt(mass * wall_height / kin)
k_soft = np.array([brentq(lambda q: q * side + 2 * np.arcsin(q / k_wall)
                          - m * np.pi, 0, k_wall) for m in range(1, 9)])
x = np.linspace(-3, side + 3, 3201)[1:-1]
dx = x[1] - x[0]
wall = np.where((x < 0) | (x > side), k_wall**2, 0.0)
wall[np.isclose(x, 0, atol=1e-9) | np.isclose(x, side, atol=1e-9)] = k_wall**2 / 2
soft_grid = eigh_tridiagonal(2 / dx**2 + wall, -np.ones(len(x) - 1) / dx**2,
                             eigvals_only=True, select="i", select_range=(0, 4))
assert np.allclose(soft_grid, k_soft[:5]**2, rtol=1e-3)
soft_modes = int(np.sum(k_soft[:, None]**2 + k_soft[None, :]**2 <= k_fermi**2))
side_eff = side + 2 / k_wall

# --- Schottky barrier: parabolic depletion barrier, WKB exponent per mode
bending = schottky + e_fermi
width = 1e9 * np.sqrt(2 * permittivity * const.epsilon_0 * bending
                      / (const.e * density * 1e6))
strength = 2 * width * np.sqrt(mass * bending / kin)
e_long = e_fermi - np.sort(thresholds.ravel())[:modes]
s = e_long / bending
root = np.sqrt(1 - s)
exponent = strength / 2 * (root - s * np.log((1 + root) / np.sqrt(s)))
for ez, closed in zip(e_long, exponent):
    turn = width * (1 - np.sqrt(ez / bending))
    num = quad(lambda z: 2 * np.sqrt(max(0.0, mass / kin
               * (bending * (1 - z / width)**2 - ez))), 0, turn)[0]
    assert abs(num - closed) < 1e-5 * closed
trans = np.exp(-exponent)
trans_sum = trans.sum()

# --- Report
print(f"Side a = {side:.1f} nm; Fermi wavevector k = {k_fermi:.2f} nm^-1")
print(f"R = k a/pi = {R:.4f}; R^2 = {R**2:.3f}")
print(f"Open modes in rows m = 1,2,...: {rows}")
print(f"Mode count N = {modes}; from grid diagonalization = {grid_count}")
print(f"Sharvin area term = {area_term:.3f}")
print(f"Weyl perimeter term = {perimeter_term:.3f}")
print(f"Area + perimeter = {area_term + perimeter_term:.3f}")
print(f"Corner term = {corner_term:.2f}; smooth total = {weyl:.3f}")
print(f"N - area term = {modes - area_term:.3f}")
print(f"N - (area + perimeter) = {modes - area_term - perimeter_term:.3f}")
print(f"Residual N - smooth total = {residual:.3f}")
print(f"Integer points in full disc L = {disc_points}; pi R^2 = {np.pi*R**2:.3f}")
print(f"Residual parts: disc = {disc_part:.3f}, axis = {axis_part:.3f}")
print(f"Mean residual, R from 20 to 60: smooth law {mean_residual:.4f}")
print(f"Same mean, area term only: {mean_area_only:.3f}")
print(f"Last open m^2+n^2 = {below}; next = {above}")
print(f"N holds for k from {k_low:.4f} to {k_high:.4f} nm^-1 at this side")
print(f"N holds for a from {side_low:.3f} to {side_high:.3f} nm at this k")
print(f"Perimeter/area ratio 4/(k a) = {-perimeter_term/area_term:.4f}")
for a_big in (20.0, 50.0, 100.0):
    r_big = k_fermi * a_big / np.pi
    print(f"a = {a_big:.0f} nm: N = {int(count(r_big))}, area = "
          f"{np.pi*r_big**2/4:.2f}, perimeter = {-r_big:.2f}, "
          f"smooth = {smooth(r_big, r_big):.2f}")
print(f"Conductance quantum 2e^2/h = {G0*1e6:.3f} uS")
print(f"Conductance G0 N = {G0*modes*1e3:.4f} mS; resistance = {1/(G0*modes):.1f} ohm")
print(f"Ballistic channel resistivity from N = {resistivity(modes):.3e} ohm cm2")
print(f"Ballistic channel resistivity from area term = {resistivity(area_term):.3e} ohm cm2")
print(f"Ballistic channel resistivity from smooth total = {resistivity(weyl):.3e} ohm cm2")
print(f"Single-valley bulk density = {density:.3e} cm^-3")
print(f"Mass = {mass:.2f} m0; Fermi energy = {e_fermi:.4f} eV")
print(f"T = {temperature:.0f} K: kT = {kT:.5f} eV; chemical potential = {mu:.4f} eV")
print(f"Thermally smeared mode count = {warm_modes:.3f}")
print(f"Six valleys: masses {mass_long:.2f}, {mass_trans:.2f} m0; EF = {ef_six:.4f} eV")
print(f"Six valleys: radii R_l = {rad_l:.3f}, R_t = {rad_t:.3f}")
print(f"Six valleys: modes per round valley {n_round}, per long valley {n_long}")
print(f"Six valleys: total N = {six_modes}; area term = {six_area:.2f}; "
      f"smooth = {six_weyl:.2f}")
print(f"Six valleys at {temperature:.0f} K: mu = {mu_six:.4f} eV; count = {six_warm:.2f}")
print(f"Side wall {wall_height:.1f} eV: decay length = {1/k_wall:.3f} nm; "
      f"effective side = {side_eff:.3f} nm")
print(f"Finite-wall mode count = {soft_modes}")
print(f"Schottky barrier = {schottky:.1f} eV; relative permittivity = {permittivity:.1f}")
print(f"Band bending = {bending:.3f} eV; depletion width = {width:.2f} nm")
print(f"WKB transmission: best mode {trans.max():.2e}, worst {trans.min():.2e}")
print(f"WKB sum over modes = {trans_sum:.2e}; "
      f"resistivity = {resistivity(trans_sum):.1e} ohm cm2")
print("PASS")
```

Printed output:

```
Side a = 10.0 nm; Fermi wavevector k = 1.44 nm^-1
R = k a/pi = 4.5837; R^2 = 21.010
Open modes in rows m = 1,2,...: [4, 4, 3, 2]
Mode count N = 13; from grid diagonalization = 13
Sharvin area term = 16.501
Weyl perimeter term = -4.584
Area + perimeter = 11.918
Corner term = 0.25; smooth total = 12.168
N - area term = -3.501
N - (area + perimeter) = 1.082
Residual N - smooth total = 0.832
Integer points in full disc L = 69; pi R^2 = 66.005
Residual parts: disc = 0.749, axis = 0.084
Mean residual, R from 20 to 60: smooth law -0.0050
Same mean, area term only: -39.755
Last open m^2+n^2 = 20; next = 25
N holds for k from 1.4050 to 1.5708 nm^-1 at this side
N holds for a from 9.757 to 10.908 nm at this k
Perimeter/area ratio 4/(k a) = 0.2778
a = 20 nm: N = 56, area = 66.00, perimeter = -9.17, smooth = 57.09
a = 50 nm: N = 390, area = 412.53, perimeter = -22.92, smooth = 389.86
a = 100 nm: N = 1602, area = 1650.12, perimeter = -45.84, smooth = 1604.53
Conductance quantum 2e^2/h = 77.481 uS
Conductance G0 N = 1.0073 mS; resistance = 992.8 ohm
Ballistic channel resistivity from N = 9.928e-10 ohm cm2
Ballistic channel resistivity from area term = 7.822e-10 ohm cm2
Ballistic channel resistivity from smooth total = 1.061e-09 ohm cm2
Single-valley bulk density = 1.008e+20 cm^-3
Mass = 0.26 m0; Fermi energy = 0.3039 eV
T = 300 K: kT = 0.02585 eV; chemical potential = 0.3020 eV
Thermally smeared mode count = 12.157
Six valleys: masses 0.92, 0.19 m0; EF = 0.0744 eV
Six valleys: radii R_l = 4.268, R_t = 1.939
Six valleys: modes per round valley 1, per long valley 3
Six valleys: total N = 14; area term = 31.91; smooth = 17.12
Six valleys at 300 K: mu = 0.0657 eV; count = 16.04
Side wall 3.0 eV: decay length = 0.221 nm; effective side = 10.442 nm
Finite-wall mode count = 13
Schottky barrier = 0.6 eV; relative permittivity = 11.7
Band bending = 0.904 eV; depletion width = 3.40 nm
WKB transmission: best mode 1.90e-02, worst 3.32e-04
WKB sum over modes = 6.50e-02; resistivity = 2.0e-07 ohm cm2
PASS
```
